# Why anodic bias first speeds, then passivates, silicon in alkali

A model silicon electrode in hot alkali carries a steady anodic current of 4.25 mA/cm² at a bias of 0.388 V. When the bias is stepped to 0.6 V, the current jumps to 28.9 mA/cm². It then decays with a time constant of 0.15 s and settles at 0.33 mA/cm², less than a tenth of its value before the step. On bare silicon, the reactions that supply this current are faster at 0.6 V than at 0.388 V, yet the steady current is smaller.

## The belief and its appeal

The belief is that anodic bias speeds up etching without limit. Etching breaks silicon bonds, anodic bias withdraws electrons from them, and the rate of such a step grows exponentially with bias. More bias should therefore remove more silicon.

Part of this is right. Between 0 and 0.2 V the model's anodic current rises from 0.218 to 1.24 mA/cm², close to the exponential law. The jump after the step is also real. What the argument omits is that the exponential rate belongs to a bare site, and the number of bare sites depends on bias too.

## Sites, reactions and electrons

Let the surface have \(N\) equivalent, independent sites per area, a fraction \(\theta\) of them oxidised. Bias \(E\) is measured from open circuit, positive in the anodic direction. A bare site can lose its silicon atom in three ways:

\[
\begin{aligned}
\mathrm{Si+4H_2O}&\to\mathrm{Si(OH)_4+2H_2} && (k_c),\\
\mathrm{Si+2OH^-+2H_2O}&\to\mathrm{Si(OH)_4+H_2+2e^-} && (k_a),\\
\mathrm{Si+4OH^-}&\to\mathrm{SiO_2+2H_2O+4e^-} && (k_o).
\end{aligned}
\]

The first is chemical etching, which passes no charge through the electrode. The second is active anodic dissolution, taken here to deliver \(n_a=2\) electrons per atom. The third forms oxide and delivers \(n_o=4\). The oxide dissolves chemically,

\[
\mathrm{SiO_2+2OH^-\to SiO_2(OH)_2^{2-}}\qquad(k_d),
\]

and exposes a fresh bare site. Each \(k\) is a rate per site able to react: a bare site for the first three reactions, an oxidised site for the last. I take \(k_c\) and \(k_d\) to be independent of bias, and

\[
k_a=k_{a0}\,e^{\alpha_a eE/kT},\qquad k_o=k_{o0}\,e^{\alpha_o eE/kT},
\]

with positive constant slopes \(\alpha_a,\alpha_o\). Oxide forms on bare sites and disappears from oxidised ones, so

\[
\frac{d\theta}{dt}=k_o(1-\theta)-k_d\theta .
\]

In the steady state the right side vanishes. With \(x=k_o/k_d\) this gives \(\theta=x(1-\theta)\), hence

\[
1-\theta=\frac{1}{1+x}.
\]

The anodic current density counts the electrons released by bare sites:

\[
j=eN(n_ak_a+n_ok_o)(1-\theta).
\]

Near open circuit this is a partial current: at \(E=0\) hydrogen evolution cancels it, and the net current is zero.

## When a peak exists

To express \(j\) through \(x\) alone, note that \(e^{\alpha_o eE/kT}=xk_d/k_{o0}\). Raising this to the power \(s=\alpha_a/\alpha_o\) gives \(e^{\alpha_a eE/kT}\), so

\[
k_a=k_d\,\kappa x^s,\qquad \kappa=\frac{k_{a0}}{k_d}\left(\frac{k_d}{k_{o0}}\right)^{s}.
\]

Therefore

\[
j=eNk_d\,g(x),\qquad g(x)=\frac{n_a\kappa x^s+n_ox}{1+x}.
\]

Since \(x\) rises steadily with \(E\), a maximum in \(x\) is a maximum in bias. The quotient rule gives

\[
\begin{aligned}
(1+x)^2g'(x)&=(n_a\kappa s x^{s-1}+n_o)(1+x)-n_a\kappa x^s-n_ox\\
&=n_o-n_a\kappa F(x),\\
F(x)&=(1-s)x^s-s x^{s-1}.
\end{aligned}
\]

The terms \(\pm n_ox\) have cancelled. A stationary point requires

\[
F(x)=\frac{n_o}{n_a\kappa}.
\]

For \(0<s<1\),

\[
F'(x)=s(1-s)x^{s-2}(1+x)>0,
\]

and \(F\) climbs from \(-\infty\) at small \(x\) to \(+\infty\) at large \(x\). There is one root. The derivative \(g'\) is positive before it and negative after it, so the root is a maximum. For \(s\ge1\) both terms of \(F\) are zero or negative, \(g'\) stays positive, and there is no peak.

For independent sites, competition between oxide formation and dissolution is thus not enough by itself. Oxide formation must also respond more steeply to bias than active dissolution does. If it does, then for \(x\gg1\)

\[
g(x)\simeq n_o+n_a\kappa x^{s-1}\to n_o,\qquad j\to n_oeNk_d .
\]

This limit contains no bias. Each oxidised site must wait for chemical dissolution before it can supply electrons again.

The height of the peak follows by eliminating \(\kappa\). The peak condition, multiplied by \(n_a\kappa x\), reads \(n_a\kappa x^s[(1-s)x-s]=n_ox\). Inserting \(n_a\kappa x^s\) into \(g\) gives

\[
g_{\rm peak}=\frac{n_ox}{1+x}\left[1+\frac{1}{(1-s)x-s}\right]
=\frac{n_o(1-s)x}{(1-s)x-s},
\]

because the bracket equals \((1-s)(1+x)/[(1-s)x-s]\). With \(x_0=s/(1-s)\),

\[
\frac{j_{\rm peak}}{j_{\rm passive}}=\frac{1}{1-x_0/x_{\rm peak}} .
\]

Two limits show what this means. If \(\kappa\) is large, the right side of the peak condition is nearly zero and \(x_{\rm peak}\simeq x_0\). The coverage at the peak is then \(x_0/(1+x_0)=s\), and the peak stands far above the passive current. If \(\kappa\) is small, \(x_{\rm peak}\) is large and the ratio tends to one. A maximum still exists, but it is a barely visible hump on the plateau.

## The numbers

The parameters are round choices: \(T=333\) K, \(kT/e=28.70\) mV, \(N=6.8\times10^{14}\) cm⁻², \(k_c=50\), \(k_{a0}=1\), \(k_{o0}=10^{-6}\) and \(k_d=0.05\) s⁻¹, \(\alpha_a=0.25\), \(\alpha_o=0.75\). Then \(s=1/3\), \(x_0=0.5\), and

\[
\kappa=\frac{1}{0.05}\left(\frac{0.05}{10^{-6}}\right)^{1/3}=737 .
\]

The peak condition gives \(x=0.5026\), so

\[
E_{\rm peak}=\frac{28.70\ \mathrm{mV}}{0.75}\ln\left(0.5026\times\frac{0.05}{10^{-6}}\right)=388\ \mathrm{mV}.
\]

There \(k_a=29.29\) s⁻¹ and \(k_o=0.0251\) s⁻¹. Each site delivers on average

\[
\frac{2(29.29)+4(0.0251)}{1.5026}=39.05\ \text{electrons per second},
\]

which is 4.25 mA/cm². In the passive limit a site delivers \(4\times0.05=0.2\) electrons per second, or 21.8 µA/cm². The peak is 195 times higher.

The opening step can now be read. From 0.388 to 0.6 V, \(k_a\) grows by a factor of 6.4, while \(k_o\) grows by the cube of that, about 257, to 6.5 s⁻¹. At first the surface is still two-thirds bare, and the current leaps. Since \(d\theta/dt\) is linear in \(\theta\), the excess of bare sites decays at the rate \(k_o+k_d\), which gives the 0.15 s. The bare fraction falls from 0.67 to 0.0077, and the current falls with it by the same factor of 87. A brief measurement after the step would support the belief; the steady value contradicts it.

A sweep shows a milder form of this lag. At the peak bias the coverage relaxes in 13 s, during which a sweep at 1 mV/s moves 13 mV. On the way up, coverage lags below its steady value and the peak reads 4.74 mA/cm². On the way back, coverage lags above it and the peak reads 3.79 mA/cm².

## Current is not etch rate

The belief concerns etching, and most of the etching at open circuit is chemical and invisible to the ammeter. The number of silicon atoms leaving the crystal per area and time is

\[
R=N(k_c+k_a+k_o)(1-\theta)=Nk_d\,\frac{\kappa_c+\kappa x^s+x}{1+x},\qquad \kappa_c=\frac{k_c}{k_d}.
\]

Differentiating as before, the numerator of the derivative is

\[
(\kappa s x^{s-1}+1)(1+x)-\kappa_c-\kappa x^s-x=1-\kappa_c-\kappa F(x),
\]

so for \(0<s<1\) the etch rate has one maximum, at

\[
F(x)=\frac{1-\kappa_c}{\kappa}.
\]

The current peak has \(n_o/(n_a\kappa)=2/\kappa\) on the right. Since \(1-\kappa_c\le1<2\) and \(F\) is increasing, the etch maximum lies at the lower bias. If \(k_c\) is large enough, it lies below open circuit, and anodic bias then slows etching from the start; with the other rates used here that takes \(k_c\) above \(1.7\times10^{4}\) s⁻¹, an etch rate near 140 µm/min, far beyond that of silicon in hot KOH.

Here \(\kappa_c=1000\), and the etch maximum is at 0.322 V. Dividing \(R\) by the atomic density of silicon, \(5.0\times10^{22}\) cm⁻³, gives 498 nm/min, which is 20% above the 416 nm/min at open circuit. Between 0.322 and 0.388 V the current rises from 3.31 to 4.25 mA/cm² while the etch rate falls from 498 to 431 nm/min. The growing oxide blocks chemical etching faster than active dissolution can make up for it.

At large bias removal tends to \(Nk_d\), or 0.41 nm/min, about a thousandth of the open-circuit rate. Passivation means slow removal, not none.

Crystal faces differ strongly in chemical etch rate. If \(k_c\) alone is lowered to 0.5 s⁻¹, the etch maximum moves to 0.387 V, almost onto the current peak, because most removal is now electrochemical. A real slow facet would differ in its other rates as well.

## How far the model can be trusted

The parameters are meant to resemble p-type Si(100) in hot, concentrated KOH. There, roughly, silicon etches at some tenths of a micrometre per minute and oxide dissolves at around a nanometre per minute; the model has 0.42 µm/min at open circuit and 0.93 nm/min. One insecure assumption is that sites are independent. Fast etching of bare silicon can undercut oxide islands and lift them off. Adding a loss \(k_u\theta(1-\theta)\) to the site balance, with all else fixed, moves the peak to 0.455 V and 8.6 mA/cm² for \(k_u=0.5\) s⁻¹, and to 0.631 V and 42 mA/cm² for \(k_u=50\) s⁻¹. The passive limit survives, because this loss vanishes along with the bare area. The condition \(s<1\) for a peak does not survive. At equal slopes \(j\) is proportional to \(k_o(1-\theta)=[k_d+k_u(1-\theta)]\theta\), which has a maximum at partial coverage whenever \(k_u>k_d\).

The peak is also sensitive to the slopes. Raising \(\alpha_a\) from 0.25 to 0.30 doubles the peak current to 8.4 mA/cm². These are apparent slopes: for a doping of \(10^{16}\) cm⁻³ and 0.3 V of band bending, with a Helmholtz capacitance of 10 µF/cm² and no surface states, over 99% of a small bias step falls inside the silicon (about 86% if the surface carries \(10^{13}\) states per cm² and eV), where it changes the density of holes at the surface. A rate simply proportional to that density would have a slope near one. The values 0.25 and 0.75 are therefore assumptions, not consequences of this picture. If both rates followed the hole density in the same way, \(s\) would be 1 and independent sites would give no peak. In p-type silicon anodic bias reduces this bending, and 0.3 V of it would be used up before the peak, so the slopes need not stay constant along the curve as assumed here. The model therefore shows how a peak followed by a plateau can arise, but it does not predict the detailed shape of a measured curve or the size of its peak. Nor does it say which band carries the charge. In the dark n-type silicon has far too few holes for such currents, yet it also shows a peak and passivates in KOH, which is attributed to injection of electrons into the conduction band; the hole picture above does not cover that route.

Two other omissions have small effects at the original peak. A 1 cm electrolyte path of conductivity 1 S/cm drops 4 mV, and the reactions, counting two further OH⁻ to ionise each dissolved Si(OH)₄, use about 1% of the hydroxide that can diffuse through a 100 µm layer of 5 mol/L solution at a diffusion coefficient of \(3\times10^{-5}\) cm²/s. The step transient is more sensitive: from the same starting coverage, that electrolyte path lowers the jump to about 23 mA/cm² and stretches the decay to about 0.26 s, while the final current hardly changes. The plateau is sensitive to temperature: with a rough activation energy of 0.85 eV for oxide dissolution, 5 K of warming raises the passive current by 55%.

At 1 V the picture of a single oxide layer is itself strained. If the bias beyond the peak falls across a film at 10 MV/cm, the film is 0.6 nm thick, about two layers, and \(k_o\) need not remain exponential. The passive limit does not need that law, provided active dissolution stays negligible. A film of steady thickness must grow as fast as it dissolves, so if all the current forms oxide, the current equals four electrons per dissolved SiO₂ unit. More bias can thicken the film, but it raises the steady current only if it speeds dissolution or opens another path, such as oxygen evolution or breakdown of the oxide.

The full set of values is in the numerical output below.

## Computed values

```
Temperature 333 K; kT/e 28.70 mV
Surface sites 6.80e+14 cm^-2
Atom density Si 5.0e+22, SiO2 units 2.2e+22 cm^-3
Chemical etching k_c 50.0 s^-1
Active dissolution k_a0 1.0 s^-1
Oxide formation k_o0 1.0e-06 s^-1
Oxide dissolution k_d 0.050 s^-1
Slopes alpha_a 0.25, alpha_o 0.75
Electrons: active 2, oxide 4
s 0.3333; kappa 736.8; kappa_c 1000; x0 0.5000
Bias V | oxide fraction | current mA/cm2 | etch nm/min
0.0000 | 0.000020 | 0.2179 | 416.152
0.2000 | 0.003712 | 1.2399 | 452.917
0.3220 | 0.082894 | 3.3057 | 497.941
0.3877 | 0.334475 | 4.2548 | 430.737
0.5000 | 0.904510 | 1.6416 | 100.066
0.6000 | 0.992324 | 0.3332 | 15.204
0.8000 | 0.999958 | 0.0314 | 0.785
1.0000 | 1.000000 | 0.0221 | 0.419
Current peak: 0.3877 V, x 0.5026, 4.255 mA/cm2
At current peak: k_a 29.29, k_o 0.02513 s^-1
Peak electrons per site 39.05 s^-1
Large-kappa estimate: 0.3875 V, 4.248 mA/cm2
Etch peak: 0.3220 V, x 0.0904, 497.9 nm/min
Etch peak / open-circuit etch rate 1.197
Passive limit 21.79 uA/cm2; peak/passive 195.3
Passive silicon removal 0.408 nm/min
Passive oxide dissolution 0.927 nm/min
Largest random-history deviation 0.46 %
Step from peak to 0.6 V: initial 28.89 mA/cm2
Step decay time 0.154 s; final 0.333 mA/cm2
Relaxation time at current peak 13.31 s
Forward sweep 1 mV/s: 0.396 V, 4.74 mA/cm2
Return sweep 1 mV/s: 0.383 V, 3.79 mA/cm2
Slow facet k_c 0.5 s^-1: etch peak 0.3866 V, 161.9 nm/min
Undercut 0.5 s^-1: peak 0.455 V, 8.57 mA/cm2
Undercut 50.0 s^-1: peak 0.631 V, 42.2 mA/cm2
alpha_a 0.30: peak 0.399 V, 8.43 mA/cm2
Both slopes times 0.8: peak 0.485 V, 4.255 mA/cm2
Doping 1e+16 cm^-3, bending 0.3 V, Helmholtz 10 uF/cm2
Share of small bias step inside depleted Si 99.45 %
Film at 1 V for 10 MV/cm: 0.61 nm; one layer 0.31 nm
Ohmic drop, 1 cm at 1 S/cm: 4.25 mV
OH- 5 mol/L, D 3e-05 cm2/s, layer 100 um
OH- demand/supply at current peak 1.09 %
Hydrogen current left at peak (slope 0.5) 0.254 uA/cm2
Passive current factor for +5 K at 0.85 eV: 1.550
```
